# How two-order phase-grating fringes shift with defocus: a program that tests the result

```python
# Result under test: when a lens passes only orders 0 and +1 of a normally
# illuminated grating, the fringes move sideways per unit defocus by
#     tan(theta/2), sin(theta) = wavelength/pitch,
# which tends to wavelength/(2 pitch) at small angles.
# Symbols: pitch = image pitch, z = defocus (positive downstream),
# x = lateral position, NA = numerical aperture, c[m] = amplitude of order m,
# sigma = source radius divided by NA. All lengths are in nm.
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar
from scipy.special import hankel1

WAVELENGTH = 193.0
PITCH = 400.0
NA = 0.75
SIGMA = 0.2
TILT = 0.005
PHASE_SCALE_ERROR = 0.02
LENS_ERROR_WAVES = 0.005
RESIST_INDEX = 1.7
RESIST_THICKNESS = 100.0
DEFOCUS = 30.0
POSITION_ERROR = 0.5


def order_amplitudes(quarter_transmissions, max_order=4):
    """Fourier coefficients by midpoint quadrature over one period."""
    samples = 8000
    position = (np.arange(samples) + 0.5) / samples
    t = np.repeat(np.array(quarter_transmissions, complex), samples // 4)
    return {m: np.mean(t * np.exp(-2j * np.pi * m * position))
            for m in range(-max_order, max_order + 1)}


def aerial(c, x, z, pitch=PITCH, na=NA, tilt_x=0.0, tilt_y=0.0):
    """Scalar image intensity for one source direction."""
    field = np.zeros_like(np.asarray(x, float), dtype=complex)
    k = 2 * np.pi / WAVELENGTH
    for m, amplitude in c.items():
        sx = tilt_x + m * WAVELENGTH / pitch
        if sx**2 + tilt_y**2 <= na**2:
            sz = np.sqrt(1 - sx**2 - tilt_y**2)
            field = field + amplitude * np.exp(1j * k * (sx * x + sz * z))
    return np.abs(field)**2


def fringe(intensity, x, pitch=PITCH):
    """Position and contrast of the fundamental fringe over one period."""
    h = np.mean(intensity * np.exp(-2j * np.pi * x / pitch))
    position = (-np.angle(h) * pitch / (2 * np.pi)) % pitch
    return position, 2 * abs(h) / np.mean(intensity)


def image_slope(c, dz=100.0, pitch=PITCH, na=NA, tilt_x=0.0):
    x = np.arange(64) / 64 * pitch
    ends = [fringe(aerial(c, x, z, pitch, na, tilt_x), x, pitch)[0]
            for z in (-dz, dz)]
    return (ends[1] - ends[0]) / (2 * dz)


s = WAVELENGTH / PITCH
theta = np.arcsin(s)
slope_exact = np.tan(theta / 2)
slope_approx = WAVELENGTH / (2 * PITCH)
x_grid = np.arange(64) / 64 * PITCH

# Grating amplitudes: quadrature against closed forms, and power balance.
phase_mask = np.exp(1j * np.radians([0, 0, 90, 270]))
c = order_amplitudes(phase_mask)
assert abs(c[0] - 0.5) < 1e-6
assert abs(c[1] + 2j / np.pi) < 1e-6
assert abs(c[-1]) < 1e-6
many = order_amplitudes(phase_mask, 400)
total_power = sum(abs(a)**2 for a in many.values())
assert abs(total_power - 1) < 3e-3  # orders above 400 are cut off
used_power = abs(c[0])**2 + abs(c[1])**2
assert abs(used_power - (0.25 + 4 / np.pi**2)) < 1e-6

# Only the wanted pair passes, for every direction of the finite source.
assert s + SIGMA * NA < NA < 2 * s - SIGMA * NA

# Peak search on the image, on both sides of focus.
peaks = {}
for z in (-200.0, -100.0, 0.0, 100.0, 200.0):
    found = minimize_scalar(lambda q: -float(aerial(c, q, z)),
                            bounds=(0, PITCH / 2), method="bounded",
                            options={"xatol": 1e-7})
    peaks[z] = found.x
    assert abs(found.x - (PITCH / 4 + slope_exact * z)) < 1e-3
contrast_focus = fringe(aerial(c, x_grid, 0.0), x_grid)[1]
contrast_far = fringe(aerial(c, x_grid, 300.0), x_grid)[1]
assert abs(contrast_focus - contrast_far) < 1e-6


def real_space_shift(z, index):
    """Fringe shift from the two-dimensional Rayleigh-Sommerfeld integral."""
    step, waist = 5.0, 30000.0
    half = 4 * waist
    source_x = np.arange(-half, half + step / 2, step)
    source = ((c[0] + c[1] * np.exp(2j * np.pi * source_x / PITCH))
              * np.exp(-(source_x / waist)**2))
    out_x = np.arange(-PITCH / 2, PITCH / 2, step)
    n, m = len(source_x), len(out_x)
    separation = (np.arange(n + m - 1) - n + 1) * step + out_x[0] + half
    rho = np.hypot(separation, z)
    k = 2 * np.pi * index / WAVELENGTH
    kernel = 0.5j * k * z / rho * hankel1(1, k * rho) * step
    field = np.convolve(kernel, source, mode="valid")
    return fringe(np.abs(field)**2, out_x)[0] - PITCH / 4


# Real-space diffraction, without plane-wave propagation phases.
# The tolerance covers the finite width of the Gaussian window.
for z in (200.0, 400.0, 600.0):
    assert abs(real_space_shift(z, 1.0) - slope_exact * z) < 0.05
shift_real_space = real_space_shift(400.0, 1.0)
slope_resist = np.tan(np.arcsin(s / RESIST_INDEX) / 2)
assert abs(real_space_shift(400.0, RESIST_INDEX) - slope_resist * 400) < 0.05

# Small-angle limit: series, and excess measured on images of three pitches.
q = sp.symbols("q", positive=True)
series = sp.series((1 - sp.sqrt(1 - q**2)) / q, q, 0, 5).removeO()
assert sp.simplify(series - q / 2 - q**3 / 8) == 0
excess = {}
for pitch in (400.0, 800.0, 1600.0):
    ratio = WAVELENGTH / pitch
    measured = image_slope(c, pitch=pitch, na=1.5 * ratio)
    excess[pitch] = measured / (ratio / 2) - 1
    assert abs(excess[pitch] - np.tan(np.arcsin(ratio) / 2)**2) < 1e-5
    assert abs(excess[pitch] - ratio**2 / 4) < ratio**4 / 4

# Control: symmetric orders give no shift; a mirrored mask reverses it.
chrome = order_amplitudes([1, 1, 0, 0])
slope_symmetric = image_slope(chrome)
assert abs(slope_symmetric) < 1e-6
slope_mirrored = image_slope(order_amplitudes(phase_mask[::-1]))
assert abs(slope_mirrored + slope_exact) < 1e-5

# Added phase delays 2 % too large: order -1 leaks in.
# An etched trench advances the phase instead, so for the same design made
# with etches 2 % too deep the offset and the false focus change sign.
# Positions are those of the fundamental fringe, not of the brightest point.
wrong_mask = np.exp(1j * np.radians([0, 0, 90, 270])
                    .astype(complex) * (1 + PHASE_SCALE_ERROR))
w = order_amplitudes(wrong_mask)
A = w[1] * np.conj(w[0])
B = w[0] * np.conj(w[-1])
slope_leak = image_slope(w, dz=1.0)
assert abs(slope_leak - slope_exact * ((A - B) / (A + B)).real) < 1e-4
offset_leak = fringe(aerial(w, x_grid, 0.0), x_grid)[0] - PITCH / 4
leak_ratio = abs(w[-1]) / abs(w[1])

# Tilted illumination.
slope_tilted = image_slope(c, tilt_x=TILT)
tilt_change = slope_tilted - slope_exact
assert abs(tilt_change / (TILT / np.cos(theta)) - 1) < 0.03

# Phase error of the lens between the two orders.
aberrated = dict(c)
aberrated[1] = c[1] * np.exp(2j * np.pi * LENS_ERROR_WAVES)
offset_lens = fringe(aerial(aberrated, x_grid, 0.0), x_grid)[0] - PITCH / 4
assert abs(offset_lens + PITCH * LENS_ERROR_WAVES) < 1e-3
assert abs(image_slope(aberrated) - slope_exact) < 1e-5

# Polarization in the plane of incidence: vector sum of the two waves.
k0 = 2 * np.pi / WAVELENGTH
z_test = 100.0
wave0 = c[0] * np.exp(1j * k0 * z_test)
wave1 = c[1] * np.exp(1j * k0 * (s * x_grid + np.cos(theta) * z_test))
tm_image = (np.abs(wave0 + np.cos(theta) * wave1)**2
            + np.abs(np.sin(theta) * wave1)**2)
tm_position, tm_contrast = fringe(tm_image, x_grid)
assert abs(tm_contrast - np.cos(theta) * contrast_focus) < 1e-6
assert abs(tm_position - PITCH / 4 - slope_exact * z_test) < 1e-3

# Source of finite size: incoherent sum over a uniform disk.
axis = np.linspace(-1, 1, 31) * SIGMA * NA
disk = [(a, b) for a in axis for b in axis
        if a * a + b * b <= (SIGMA * NA)**2 * (1 + 1e-9)]
source_result = {}
for z in (-100.0, 0.0, 100.0):
    total = sum(aerial(c, x_grid, z, tilt_x=a, tilt_y=b) for a, b in disk)
    source_result[z] = fringe(total, x_grid)
slope_source = (source_result[100.0][0] - source_result[-100.0][0]) / 200
assert abs(source_result[0.0][1] - contrast_focus) < 1e-6
assert source_result[100.0][1] < contrast_focus

print(f"wavelength: {WAVELENGTH:.0f} nm")
print(f"image pitch: {PITCH:.0f} nm")
print(f"numerical aperture: {NA:.2f}")
print(f"pitch window, point source: {WAVELENGTH/NA:.1f} to "
      f"{2*WAVELENGTH/NA:.1f} nm")
print(f"pitch window, sigma {SIGMA:.1f}: "
      f"{WAVELENGTH/NA/(1-SIGMA):.1f} to "
      f"{2*WAVELENGTH/NA/(1+SIGMA):.1f} nm")
print(f"amplitude of order 0: {abs(c[0]):.4f}")
print(f"amplitude of order +1: {abs(c[1]):.4f}")
print(f"power in orders 0 and +1: {used_power:.4f} of incident")
print(f"power in order +2 (blocked): {abs(c[2])**2:.4f} of incident")
print(f"power in order -2 (blocked): {abs(c[-2])**2:.4f} of incident")
print(f"fringe contrast: {contrast_focus:.4f}")
print(f"sin(theta): {s:.4f}")
print(f"cos(theta): {np.cos(theta):.4f}")
print(f"theta: {np.degrees(theta):.2f} degrees")
print(f"exact slope tan(theta/2): {slope_exact:.4f} nm/nm")
print(f"approximate slope: {slope_approx:.4f} nm/nm")
for pitch, value in excess.items():
    print(f"excess over approximation, pitch {pitch:.0f} nm: "
          f"{100*value:.2f} %")
for z in (-100.0, 0.0, 100.0):
    print(f"peak position at defocus {z:.0f} nm: {peaks[z]:.2f} nm")
print(f"real-space integral, shift at 400 nm: {shift_real_space:.2f} nm")
print(f"tan(theta/2) law, shift at 400 nm: {400*slope_exact:.2f} nm")
print(f"shift for {DEFOCUS:.0f} nm defocus, exact: "
      f"{DEFOCUS*slope_exact:.2f} nm")
print(f"shift for {DEFOCUS:.0f} nm defocus, approximate: "
      f"{DEFOCUS*slope_approx:.2f} nm")
print(f"slope of mirrored grating: {slope_mirrored:.4f} nm/nm")
print(f"slope of symmetric chrome grating: {abs(slope_symmetric):.4f} nm/nm")
print(f"position error assumed: {POSITION_ERROR:.1f} nm")
print(f"focus error, one grating: {POSITION_ERROR/slope_exact:.2f} nm")
print(f"focus error, mirrored pair: "
      f"{POSITION_ERROR/(slope_exact-slope_mirrored):.2f} nm")
print(f"finite source, slope: {slope_source:.4f} nm/nm")
print(f"finite source, contrast at 100 nm defocus: "
      f"{source_result[100.0][1]:.4f}")
print(f"source tilt (direction sine): {TILT:.3f}")
print(f"source tilt, change of slope: {tilt_change:.4f} nm/nm")
print(f"excess of added phase delays: {100*PHASE_SCALE_ERROR:.0f} %")
print(f"phase error, order -1 over order +1 amplitude: {leak_ratio:.4f}")
print(f"phase error, slope at focus: {slope_leak:.4f} nm/nm")
print(f"phase error, fixed offset of fundamental: {offset_leak:.2f} nm")
print(f"phase error, false focus: {offset_leak/slope_leak:.1f} nm")
print(f"lens phase error: {LENS_ERROR_WAVES:.3f} wave")
print(f"lens phase error, fixed offset: {offset_lens:.2f} nm")
print(f"lens phase error, false focus: {offset_lens/slope_exact:.1f} nm")
print(f"in-plane polarization, contrast: {tm_contrast:.4f}")
print(f"resist index: {RESIST_INDEX:.1f}")
print(f"resist thickness: {RESIST_THICKNESS:.0f} nm")
print(f"slope inside resist: {slope_resist:.4f} nm/nm")
print(f"fringe lean through resist: "
      f"{slope_resist*RESIST_THICKNESS:.1f} nm")
print("checks complete")
```

Printed output:

```
wavelength: 193 nm
image pitch: 400 nm
numerical aperture: 0.75
pitch window, point source: 257.3 to 514.7 nm
pitch window, sigma 0.2: 321.7 to 428.9 nm
amplitude of order 0: 0.5000
amplitude of order +1: 0.6366
power in orders 0 and +1: 0.6553 of incident
power in order +2 (blocked): 0.1013 of incident
power in order -2 (blocked): 0.1013 of incident
fringe contrast: 0.9715
sin(theta): 0.4825
cos(theta): 0.8759
theta: 28.85 degrees
exact slope tan(theta/2): 0.2572 nm/nm
approximate slope: 0.2412 nm/nm
excess over approximation, pitch 400 nm: 6.62 %
excess over approximation, pitch 800 nm: 1.50 %
excess over approximation, pitch 1600 nm: 0.37 %
peak position at defocus -100 nm: 74.28 nm
peak position at defocus 0 nm: 100.00 nm
peak position at defocus 100 nm: 125.72 nm
real-space integral, shift at 400 nm: 102.88 nm
tan(theta/2) law, shift at 400 nm: 102.88 nm
shift for 30 nm defocus, exact: 7.72 nm
shift for 30 nm defocus, approximate: 7.24 nm
slope of mirrored grating: -0.2572 nm/nm
slope of symmetric chrome grating: 0.0000 nm/nm
position error assumed: 0.5 nm
focus error, one grating: 1.94 nm
focus error, mirrored pair: 0.97 nm
finite source, slope: 0.2610 nm/nm
finite source, contrast at 100 nm defocus: 0.9625
source tilt (direction sine): 0.005
source tilt, change of slope: 0.0057 nm/nm
excess of added phase delays: 2 %
phase error, order -1 over order +1 amplitude: 0.0360
phase error, slope at focus: 0.2638 nm/nm
phase error, fixed offset of fundamental: -3.99 nm
phase error, false focus: -15.1 nm
lens phase error: 0.005 wave
lens phase error, fixed offset: -2.00 nm
lens phase error, false focus: -7.8 nm
in-plane polarization, contrast: 0.8509
resist index: 1.7
resist thickness: 100 nm
slope inside resist: 0.1449 nm/nm
fringe lean through resist: 14.5 nm
checks complete
```
